# First crossing of neighbouring Stark manifolds in hydrogen: a program that tests the result

```python
# Hydrogen with a fixed nucleus in a static field, H = -lap/2 - 1/r + F z,
# Hartree atomic units.
# Under test: level a (shell n, n1=n-1, n2=0, m=0) meets level b (shell n+1, n1=0,
# n2=n, m=0) first, near F1=(2n+1)/(6 n^4 (n+1)^2) ~ F_IT=1/(3 n^5), with zero gap,
# since K = Z1-Z2 = -A_z + F(x^2+y^2)/2 commutes with H (A: Runge-Lenz vector).
# A model core V=-c exp(-beta r)/r opens a gap that is close to
# 8c exp(-4/beta)/(beta^2 n^2 (n+1)^2) for small c and n beta^2 >> 4; it is
# tested here at beta=4 only.
# Symbols: xi=r+z, eta=r-z; k=n1-n2; E=-kappa^2/2; f=F/kappa^3; Z1, Z2 separation
# constants (Z1+Z2=1); lam=Z/kappa; s=2j+m+1.
import numpy as np, sympy as sy, scipy.sparse as sp
from scipy.linalg import eigh
from scipy.sparse.linalg import splu
from scipy.optimize import brentq, minimize_scalar
from scipy.integrate import quad, solve_ivp
from scipy.special import eval_genlaguerre, roots_genlaguerre, gammaln, j0
from scipy.constants import physical_constants as pc
VCM = pc['atomic unit of electric field'][0] / 100
MHZ = pc['hartree-hertz relationship'][0] / 1e6

# ---- symbolic: conserved operator on plane exponentials
x, y, z, a, b, c3, Fs = sy.symbols('x y z a b c F', real=True)
r = sy.sqrt(x**2 + y**2 + z**2)
p = lambda g, q: -sy.I * sy.diff(g, q)
Lx = lambda g: y * p(g, z) - z * p(g, y)
Ly = lambda g: z * p(g, x) - x * p(g, z)
Lz = lambda g: x * p(g, y) - y * p(g, x)
Az = lambda g: (p(Ly(g), x) - p(Lx(g), y) - Lx(p(g, y)) + Ly(p(g, x))) / 2 - z / r * g
Kc = lambda g: -Az(g) + Fs * (x**2 + y**2) / 2 * g
Hc = lambda g: -(sy.diff(g, x, 2) + sy.diff(g, y, 2) + sy.diff(g, z, 2)) / 2 - g / r + Fs * z * g
psi = sy.exp(a * x + b * y + c3 * z)
core_s = sy.exp(-4 * r) / r
comm = Hc(Kc(psi)) - Kc(Hc(psi))
commL = Lz(Kc(psi)) - Kc(Lz(psi))
for pt in [(1, 2, 2), (2, -3, 6), (-4, 4, -7)]:
    d = dict(zip((x, y, z), pt))
    assert sy.expand(comm.subs(d)) == 0 and sy.expand(commL.subs(d)) == 0
d = {x: 1, y: 2, z: 2}
assert sy.expand((Hc(Az(psi)) - Az(Hc(psi))).subs(d)) != 0          # A_z alone fails
assert sy.expand((core_s * Kc(psi) - Kc(core_s * psi)).subs(d)) != 0  # core breaks K
xi, eta, ph = sy.symbols('xi eta phi', positive=True)
to_par = {x: sy.sqrt(xi * eta) * sy.cos(ph), y: sy.sqrt(xi * eta) * sy.sin(ph), z: (xi - eta) / 2}
g = psi.subs(to_par)
L1 = -sy.diff(xi * sy.diff(g, xi), xi) - sy.diff(g, ph, 2) / (4 * xi) + Fs * xi**2 / 4 * g
L2 = -sy.diff(eta * sy.diff(g, eta), eta) - sy.diff(g, ph, 2) / (4 * eta) - Fs * eta**2 / 4 * g
R = sy.Rational
val = {xi: R(13, 10), eta: R(7, 10), ph: R(2, 5), a: R(1, 3), b: R(-3, 4), c3: R(5, 7), Fs: R(2, 9)}
for cart, par in [(Hc(psi), 2 * (L1 + L2 - g) / (xi + eta)),
                  (Kc(psi), (2 * (eta * L1 - xi * L2) + (xi - eta) * g) / (xi + eta))]:
    assert abs(complex(sy.N((cart.subs(to_par) - par).subs(val), 30))) < 1e-20
u = sy.symbols('u', positive=True)                                   # u = 1/n
ratio = sy.simplify(3 * u**-5 * (1 / (2 * u**-2) - 1 / (2 * (1 / u + 1)**2)) / (3 * u**-2))
assert sy.expand(sy.series(ratio, u, 0, 3).removeO() - (1 - 3 * u / 2 + 2 * u**2)) == 0

# ---- Laguerre tools
def pnorm(j, al, t):
    return eval_genlaguerre(j, al, t) * np.exp(0.5 * (gammaln(j + 1) - gammaln(j + al + 1)))
def xmat(al, M):
    j = np.arange(M); o = -np.sqrt((j[:-1] + 1.0) * (j[:-1] + al + 1))
    return np.diag(2.0 * j + al + 1) + np.diag(o, 1) + np.diag(o, -1)
def bmat(al, M):   # x p_j^(al+1) expanded in p^(al)
    j = np.arange(M)
    return np.diag(np.sqrt(j + al + 1.0)) + np.diag(-np.sqrt(j[:-1] + 1.0), -1)
for j, m in [(0, 0), (3, 2), (5, 1)]:
    q = quad(lambda t: t**(m + 2) * np.exp(-t) * pnorm(j, m, t)**2, 0, 150, limit=300)[0]
    assert abs(q / ((3 * (2 * j + m + 1)**2 + 1 - m * m) / 2) - 1) < 1e-8
assert abs(quad(lambda t: np.exp(-2 * t) * j0(2 * np.sqrt(t)), 0, 40)[0] - np.exp(-0.5) / 2) < 1e-9

# ---- road 1: separated parabolic equations
cache = {}
def lam(j, m, f, N):
    if (m, N) not in cache:
        X = xmat(m, N + 1)
        cache[(m, N)] = (np.diag(np.arange(N) + (m + 1) / 2), (X @ X)[:N, :N])
    D, X2 = cache[(m, N)]
    return np.linalg.eigvalsh(D + f / 4 * X2)[j]
def kappa(n1, n2, m, F, N):
    n = n1 + n2 + m + 1
    return brentq(lambda k: k * (lam(n1, m, F / k**3, N) + lam(n2, m, -F / k**3, N)) - 1,
                  1 / (n + 1.5), 1 / (n - 1.5), xtol=1e-30, rtol=1e-15)
energy = lambda n1, n2, m, F, N: -kappa(n1, n2, m, F, N)**2 / 2
shell_gap = lambda n: 0.5 / n**2 - 0.5 / (n + 1)**2
first = lambda n, m: shell_gap(n) / (1.5 * (2 * n * n - m * (2 * n + 1)))
def crossing(n, m, N):
    return brentq(lambda F: energy(n - 1 - m, 0, m, F, N) - energy(0, n - m, m, F, N),
                  0.95 * first(n, m), 1.02 * first(n, m), xtol=1e-30, rtol=1e-13)

# ---- road 2: spherical Coulomb Sturmians, no parabolic separation
def spherical(m, kap, numax, beta):
    ls = list(range(m, numax)); nb = len(ls)
    H, S, V = [], [], []; Z = [[None] * nb for _ in ls]
    for i, l in enumerate(ls):
        N = numax - l; al = 2 * l + 1; X = xmat(al, N + 3)
        S.append(sp.csr_matrix(X[:N, :N]))
        H.append(sp.csr_matrix(-kap**2 / 2 * X[:N, :N] + np.diag(2 * kap * (kap * (np.arange(N) + l + 1) - 1))))
        W = np.zeros((N, N))
        if l <= 4:   # the core is invisible to higher l
            gam = 1 + beta / (2 * kap); t, w = roots_genlaguerre(60, al)
            P = np.array([pnorm(j, al, t / gam) for j in range(N)])
            W = -2 * kap * gam**(-al - 1) * (P * w) @ P.T
        V.append(sp.csr_matrix(W))
        Z[i][i] = sp.csr_matrix((N, N))
        if i + 1 < nb:
            ang = np.sqrt(((l + 1)**2 - m * m) / ((2 * l + 1) * (2 * l + 3)))
            D = (X @ bmat(al, N + 3) @ bmat(al + 1, N + 3))[:N, :N - 1] * ang / (2 * kap)
            Z[i][i + 1] = sp.csr_matrix(D); Z[i + 1][i] = sp.csr_matrix(D.T)
    return sp.block_diag(H).tocsc(), sp.block_diag(S).tocsc(), sp.bmat(Z).tocsc(), sp.block_diag(V).tocsc()
def two_levels(H, S, sigma):   # block inverse iteration, safe for degenerate pairs
    A = (H - sigma * S).tocsc(); lu = splu(A)
    U = np.random.default_rng(1).standard_normal((A.shape[0], 2))
    for _ in range(14):
        U = np.linalg.qr(lu.solve(S @ U))[0]
    return sigma + eigh(U.T @ (A @ U), U.T @ (S @ U), eigvals_only=True)

ns, ms, Fw = 6, 1, 1e-6   # first and second order Stark coefficients
H, S, Z, V = spherical(ms, 1 / ns, 26, 4.0)
w = eigh((H + Fw * Z).toarray(), S.toarray(), eigvals_only=True)
w = np.sort(w[np.argsort(abs(w + 0.5 / ns**2))[:ns - ms]])
for i, k in enumerate(range(-(ns - ms - 1), ns - ms, 2)):
    assert abs((w[i] - w[-1 - i]) / (2 * Fw) - 1.5 * ns * k) < 1e-4 * 1.5 * ns * ns
    e2 = ((w[i] + w[-1 - i]) / 2 + 0.5 / ns**2) / Fw**2
    assert abs(e2 / (-ns**4 * (17 * ns**2 - 3 * k * k - 9 * ms**2 + 19) / 16) - 1) < 1e-3

# ---- worked example
n, N = 30, 70
FIT, F1, Dl = 1 / (3 * n**5), first(n, 0), shell_gap(n)
assert abs(F1 / ((2 * n + 1) / (6 * n**4 * (n + 1)**2)) - 1) < 1e-12
ca = n**4 * (14 * n * n + 6 * n + 16) / 16; cb = (n + 1)**4 * (14 * n * n + 34 * n + 36) / 16
F2 = 2 * Dl / (3 * n * n + np.sqrt(9.0 * n**4 + 4 * (cb - ca) * Dl))
Fc = crossing(n, 0, N)
assert abs(crossing(n, 0, 130) / Fc - 1) < 1e-10
assert abs(F2 / Fc - 1) < 3e-4 < abs(F1 / Fc - 1) < 1.5e-3 < abs(FIT / Fc - 1) < 0.06
print(f"n = {n}; field unit = {VCM:.6e} V/cm; hartree = {MHZ:.6e} MHz")
print(f"shell gap Delta = {Dl:.6e} Eh; slope difference 3n^2 = {3*n*n} a0")
print(f"c_a = {ca:.5e}, c_b = {cb:.5e}, c_b-c_a = {cb-ca:.5e} au")
for name, F in [("F_IT", FIT), ("F1", F1), ("F2", F2), ("F_c exact", Fc)]:
    print(f"{name} = {F:.6e} au = {F*VCM:.4f} V/cm; ratio to F_c minus 1 = {F/Fc-1:.3e}")
print(f"F1/F_IT = {F1/FIT:.5f}; 1-3/(2n)+2/n^2 = {1-1.5/n+2/n**2:.5f}")
for nn in (15, 30, 60):
    Fn = crossing(nn, 0, nn + 40); sc = nn * nn * (first(nn, 0) / Fn - 1)
    assert 0.6 < sc < 1.0
    print(f"n = {nn}: F_c/F_IT = {3*nn**5*Fn:.5f}; n^2(F1/F_c-1) = {sc:.4f}")
prev = Fc
for m in (1, 2):
    Fm = crossing(n, m, N); assert Fm > prev and abs(first(n, m) / Fm - 1) < 2e-3; prev = Fm
    print(f"m = {m}: F1 = {first(n, m):.6e} au, F_c = {Fm:.6e} au")
low = [energy(j, n - 1 - j, 0, 0.999 * Fc, N) for j in range(n)]
high = [energy(j, n - j, 0, 0.999 * Fc, N) for j in range(n + 1)]
assert np.all(np.diff(low) > 0) and np.all(np.diff(high) > 0) and low[-1] < high[0]
kap = kappa(n - 1, 0, 0, Fc, N); Ec = -kap**2 / 2; f = Fc / kap**3
Z1a, Z1b = kap * lam(n - 1, 0, f, N), kap * lam(0, 0, f, N)
assert Z1a - Z1b > 0.9
print(f"E_c = {Ec:.10e} Eh; 1/kappa = {1/kap:.5f}; f = {f:.5e}")
print(f"Z1_a = {Z1a:.6f}, Z1_b = {Z1b:.6f}; K_a = {2*Z1a-1:.6f}, K_b = {2*Z1b-1:.6f}")
print(f"spacing of equal-m levels inside shell 3 n F_c = {3*n*Fc:.4e} Eh")

lb = lam(n, 0, -f, N); disc = np.sqrt(1 - 16 * lb * f)
x1, x2 = (1 - disc) / (2 * f), (1 + disc) / (2 * f)
Q = lambda t: 0.25 - lb / t - f * t / 4
act = quad(lambda t: np.sqrt(max(Q(t), 0.0)), x1, x2, limit=300)[0]
sol = solve_ivp(lambda t, v: [Q(t) - 0.25 / t**2 - v[0]**2, v[0]], (x2, x1), [0.0, 0.0], rtol=1e-8, atol=1e-10)
assert abs(sol.y[1, -1] / act - 1) < 0.01 and act > 100
print(f"level b barrier: lambda = {lb:.4f}, 16 lambda f = {16*lb*f:.4f}, x1 = {x1:.1f}, x2 = {x2:.1f}")
print(f"barrier integral = {act:.1f} (Riccati {sol.y[1,-1]:.1f}); log10 exp(-2I) = {-2*act/np.log(10):.0f}")

beta = 4.0
H, S, Z, V = spherical(0, 1 / (n + 0.5), 52, beta)
print(f"spherical basis size = {H.shape[0]}")
for t in (-1e-5, 0.0, 1e-5):
    F = Fc * (1 + t); e = two_levels(H + F * Z, S, Ec + 2e-9)
    ea, eb = energy(n - 1, 0, 0, F, N), energy(0, n, 0, F, N)
    assert np.max(abs(e - np.sort([ea, eb]))) < 1e-14
    if t == 0.0:
        gapH = e[1] - e[0]; assert gapH < 1e-14
    else:
        assert (ea - eb) * t > 0 and abs((e[1] - e[0]) / (3 * n * n * Fc * abs(t)) - 1) < 5e-3
    print(f"F/F_c-1 = {t:+.0e}: spherical gap = {e[1]-e[0]:.3e} Eh; E_a-E_b parabolic = {ea-eb:+.3e} Eh")
for c in (0.05, 0.025):
    def gap2(t):
        e = two_levels(H + Fc * (1 + 1e-4 * t) * Z + c * V, S, Ec - 3e-9)
        return ((e[1] - e[0]) * 1e8)**2
    res = minimize_scalar(gap2, bounds=(-5, 5), method='bounded', options={'xatol': 1e-3})
    gmin = np.sqrt(res.fun) * 1e-8
    gform = 8 * c * np.exp(-4 / beta) / (beta**2 * n**2 * (n + 1)**2)
    assert abs(gmin / gform - 1) < 0.05 and gmin > 1e5 * gapH
    print(f"core c = {c}, beta = {beta} /a0: formula gap = {gform:.4e} Eh = {gform*MHZ:.2f} MHz")
    print(f"  diagonalized gap (basis not converged) = {gmin:.4e} Eh = {gmin*MHZ:.2f} MHz at F/F_c-1 = {res.x*1e-4:+.1e}")
print("every check passed")
```

Output:

```
n = 30; field unit = 5.142207e+09 V/cm; hartree = 6.579684e+09 MHz
shell gap Delta = 3.526419e-05 Eh; slope difference 3n^2 = 2700 a0
c_a = 6.47798e+08, c_b = 7.88225e+08, c_b-c_a = 1.40428e+08 au
F_IT = 1.371742e-08 au = 70.5378 V/cm; ratio to F_c minus 1 = 5.118e-02
F1 = 1.306081e-08 au = 67.1614 V/cm; ratio to F_c minus 1 = 8.590e-04
F2 = 1.305195e-08 au = 67.1158 V/cm; ratio to F_c minus 1 = 1.801e-04
F_c exact = 1.304960e-08 au = 67.1038 V/cm; ratio to F_c minus 1 = 0.000e+00
F1/F_IT = 0.95213; 1-3/(2n)+2/n^2 = 0.95222
n = 15: F_c/F_IT = 0.90490; n^2(F1/F_c-1) = 0.8209
n = 30: F_c/F_IT = 0.95132; n^2(F1/F_c-1) = 0.7731
n = 60: F_c/F_IT = 0.97534; n^2(F1/F_c-1) = 0.7533
m = 1: F1 = 1.351895e-08 au, F_c = 1.350641e-08 au
m = 2: F1 = 1.401041e-08 au, F_c = 1.399633e-08 au
E_c = -5.3863360558e-04 Eh; 1/kappa = 30.46760; f = 3.69073e-04
Z1_a = 0.983595, Z1_b = 0.016417; K_a = 0.967190, K_b = -0.967166
spacing of equal-m levels inside shell 3 n F_c = 1.1745e-06 Eh
level b barrier: lambda = 29.9674, 16 lambda f = 0.1770, x1 = 125.7, x2 = 2583.8
barrier integral = 695.1 (Riccati 694.0); log10 exp(-2I) = -604
spherical basis size = 1378
F/F_c-1 = -1e-05: spherical gap = 3.530e-10 Eh; E_a-E_b parabolic = -3.530e-10 Eh
F/F_c-1 = +0e+00: spherical gap = 2.168e-19 Eh; E_a-E_b parabolic = +0.000e+00 Eh
F/F_c-1 = +1e-05: spherical gap = 3.530e-10 Eh; E_a-E_b parabolic = +3.530e-10 Eh
core c = 0.05, beta = 4.0 /a0: formula gap = 1.0634e-08 Eh = 69.97 MHz
  diagonalized gap (basis not converged) = 1.0675e-08 Eh = 70.24 MHz at F/F_c-1 = +2.9e-05
core c = 0.025, beta = 4.0 /a0: formula gap = 5.3168e-09 Eh = 34.98 MHz
  diagonalized gap (basis not converged) = 5.3421e-09 Eh = 35.15 MHz at F/F_c-1 = +1.5e-05
every check passed
```
